# Wagner's Active-to-Passive Transition Pressure for Silicon in Dilute Oxygen: test program

```python
"""
Active-to-passive transition of bare silicon in dilute oxygen.

Result under test:
    P_t = (1/2) * P_eq * sqrt(D_SiO / D_O2)
P_t   : bulk O2 pressure at which SiO2 first becomes possible on bare Si
P_eq  : SiO pressure in equilibrium with solid Si and solid SiO2
D_SiO, D_O2 : diffusivities in the inert carrier gas
The square root holds for a boundary layer with thickness ~ sqrt(D).
Other flows, finite surface exchange and a simple non-dilute film model
are tested too.
Thresholds are found from discretized transport equations with the wall
reaction 2 Si + O2 -> 2 SiO, and compared with the closed formulas.
All quantities are in SI units; the parameters are round model values.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import cumulative_trapezoid, quad, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

# Model parameters
T = 1400.0
P_total = 1.0e5
P_standard = 1.0e5
reaction_gibbs = 220.0e3       # Si + SiO2 -> 2 SiO, J per mole of reaction
D_O2 = 2.5e-4
D_SiO = 1.6e-4
viscosity = 2.0e-4             # kinematic
gradient = 100.0               # speed towards wall = gradient * y
shear_coefficient = 5.0e4      # speed towards wall = coefficient * y**2
film_thickness = 2.0e-3
uptake_probability = 0.01
exchange_probability = 0.1
M_O2, M_SiO = 0.032, 0.044     # rounded molar masses, kg/mol
RT = constants.R * T
ratio = D_SiO / D_O2


def close(value, reference, tolerance):
    return abs(value / reference - 1.0) < tolerance


# Equilibrium SiO pressure, checked by free-energy minimization at fixed volume
P_eq = P_standard * np.exp(-reaction_gibbs / (2.0 * RT))


def free_energy(log_p):
    p = np.exp(log_p)
    return p * reaction_gibbs / (2.0 * RT) + p * (log_p - 1.0)


minimum = minimize_scalar(free_energy, bounds=(-15.0, -5.0),
                          method="bounded", options={"xatol": 1e-9})
assert close(P_standard * np.exp(minimum.x), P_eq, 1e-5)


def solve_layer(D, speed, length, uptake, emission, c_bulk, nodes=4001):
    """Steady D c'' + speed c' = 0 with wall uptake and emission."""
    y = np.linspace(0.0, length, nodes)
    h = y[1] - y[0]
    # Dimensionless rows of comparable size keep the elimination stable.
    drift = speed(y) * h / (2.0 * D)
    band = np.zeros((3, nodes))
    rhs = np.zeros(nodes)
    band[1, 1:-1] = -2.0
    band[0, 2:] = 1.0 + drift[1:-1]
    band[2, :-2] = 1.0 - drift[1:-1]
    # The speed vanishes at the wall, so c''(0) = 0 there.
    band[1, 0] = -1.0 - uptake * h / D
    band[0, 1] = 1.0
    rhs[0] = -emission * h / D
    band[1, -1] = 1.0
    rhs[-1] = c_bulk
    return solve_banded((1, 1), band, rhs)


FAST = 1.0e7                   # practically instantaneous surface exchange


def transfer_numeric(D, speed, length):
    c = solve_layer(D, speed, length, FAST, 0.0, 1.0)
    return FAST * c[0]


def threshold_numeric(speed, length, k_uptake=FAST, k_exchange=FAST):
    """Bulk O2 pressure that brings the surface to oxide equilibrium."""
    def excess(P_O2):
        oxygen = solve_layer(D_O2, speed, length, k_uptake, 0.0, P_O2 / RT)
        flux_SiO = 2.0 * k_uptake * oxygen[0]
        monoxide = solve_layer(D_SiO, speed, length, 0.0, flux_SiO, 0.0)
        surface_pressure = RT * (monoxide[0] + flux_SiO / k_exchange)
        return surface_pressure / P_eq - 1.0
    return brentq(excess, 1e-3 * P_eq, 100.0 * P_eq, rtol=1e-11)


def thickness(D, coefficient, power):
    q = 1.0 / (power + 1.0)
    return gamma(1.0 + q) * ((power + 1.0) * D / coefficient)**q


def slip_speed(y):
    return gradient * y


def shear_speed(y):
    return shear_coefficient * y**2


def no_speed(y):
    return np.zeros_like(y)


length = 12.0e-3

# Layer thickness law for linear and quadratic speed profiles
for D in (D_O2, D_SiO):
    for speed, coefficient, power in ((slip_speed, gradient, 1),
                                      (shear_speed, shear_coefficient, 2)):
        k_formula = D / thickness(D, coefficient, power)
        assert close(transfer_numeric(D, speed, length), k_formula, 1e-4)

delta_O2 = thickness(D_O2, gradient, 1)
delta_SiO = thickness(D_SiO, gradient, 1)
k_O2, k_SiO = D_O2 / delta_O2, D_SiO / delta_SiO
assert close(transfer_numeric(D_O2, slip_speed, length),
             np.sqrt(2.0 * gradient * D_O2 / np.pi), 1e-4)

# Main result and its counterparts for two other transport laws
P_t = 0.5 * P_eq * np.sqrt(ratio)
P_t_numeric = threshold_numeric(slip_speed, length)
assert close(P_t_numeric, P_t, 1e-4)
P_shear = 0.5 * P_eq * ratio**(2.0 / 3.0)
P_shear_numeric = threshold_numeric(shear_speed, length)
assert close(P_shear_numeric, P_shear, 1e-4)
P_film = 0.5 * P_eq * ratio
P_film_numeric = threshold_numeric(no_speed, film_thickness)
assert close(P_film_numeric, P_film, 1e-4)

# Similarity reduction of radial momentum in axisymmetric stagnation flow,
# checked symbolically with a trial profile that is not a solution
r, z, al, nu, x = sp.symbols("r z alpha nu x", positive=True)
trial = x**2 + x**3 / 3
scaled = z * sp.sqrt(al / nu)
u = al * r * sp.diff(trial, x).subs(x, scaled)
w = -2 * sp.sqrt(al * nu) * trial.subs(x, scaled)
assert sp.simplify(sp.diff(r * u, r) / r + sp.diff(w, z)) == 0
viscous = (sp.diff(u, r, 2) + sp.diff(u, r) / r - u / r**2
           + sp.diff(u, z, 2))
momentum = (u * sp.diff(u, r) + w * sp.diff(u, z)
            - al**2 * r - nu * viscous)
similarity = (sp.diff(trial, x, 3) + 2 * trial * sp.diff(trial, x, 2)
              - sp.diff(trial, x)**2 + 1)
assert sp.simplify(momentum + al**2 * r * similarity.subs(x, scaled)) == 0

# Viscous stagnation flow with the same outer normal velocity gradient
radial_rate = gradient / 2.0
eta = np.linspace(0.0, 10.0, 401)
guess = np.vstack((eta - 1.0 + np.exp(-eta), 1.0 - np.exp(-eta),
                   np.exp(-eta)))
flow = solve_bvp(
    lambda e, f: np.vstack((f[1], f[2], f[1]**2 - 1.0 - 2.0 * f[0] * f[2])),
    lambda left, right: np.array([left[0], left[1], right[1] - 1.0]),
    eta, guess, tol=1e-7, max_nodes=20000)
assert flow.success


def viscous_speed(y):
    scaled_height = y * np.sqrt(radial_rate / viscosity)
    return (2.0 * np.sqrt(radial_rate * viscosity)
            * flow.sol(scaled_height)[0])


def transfer_quadrature(D):
    y = np.linspace(0.0, length, 12001)
    exponent = cumulative_trapezoid(viscous_speed(y), y, initial=0.0) / D
    return D / cumulative_trapezoid(np.exp(-exponent), y)[-1]


k_visc_O2 = transfer_quadrature(D_O2)
k_visc_SiO = transfer_quadrature(D_SiO)
assert close(transfer_numeric(D_O2, viscous_speed, length), k_visc_O2, 1e-4)
P_viscous = 0.5 * P_eq * k_visc_SiO / k_visc_O2
P_viscous_numeric = threshold_numeric(viscous_speed, length)
assert close(P_viscous_numeric, P_viscous, 1e-4)
viscous_exponent = np.log(2.0 * P_viscous_numeric / P_eq) / np.log(ratio)
assert 0.5 < viscous_exponent < 2.0 / 3.0


# One-way molecular flux per concentration, checked with Maxwell's distribution
def quarter_speed(M):
    return 0.25 * np.sqrt(8.0 * RT / (np.pi * M))


for M in (M_O2, M_SiO):
    width = np.sqrt(RT / M)
    moment = quad(lambda v: v * np.exp(-0.5 * v**2), 0.0, 12.0)[0]
    norm = quad(lambda v: np.exp(-0.5 * v**2), -12.0, 12.0)[0]
    assert close(width * moment / norm, quarter_speed(M), 1e-8)

k_s = uptake_probability * quarter_speed(M_O2)
k_d = exchange_probability * quarter_speed(M_SiO)


def threshold_resistances(k_oxygen, k_monoxide):
    return (0.5 * P_eq * (1.0 / k_oxygen + 1.0 / k_s)
            / (1.0 / k_monoxide + 1.0 / k_d))


P_finite = threshold_resistances(k_O2, k_SiO)
P_finite_numeric = threshold_numeric(slip_speed, length, k_s, k_d)
assert close(P_finite_numeric, P_finite, 1e-4)
P_surface = 0.5 * P_eq * k_d / k_s
# Very strong flow removes the gas resistance
boost = 1.0e10
P_strong = threshold_numeric(lambda y: boost * gradient * y,
                             length / np.sqrt(boost), k_s, k_d)
assert close(P_strong, threshold_resistances(
    k_O2 * np.sqrt(boost), k_SiO * np.sqrt(boost)), 1e-4)
assert close(P_strong, P_surface, 1e-2)


# Simple model of a non-dilute stagnant film, two SiO out for one O2 in.
# Its flux law with constant D_O2 and D_SiO implies a different O2-SiO drag
# in each equation. The shift of P_t comes from that drag, not from the net
# flow as such, and is only a rough estimate. Without O2-SiO drag, the
# Maxwell-Stefan equations give no shift.
def oxygen_fraction(x_wall):
    return np.expm1(-ratio * np.log1p(-0.5 * x_wall))


def oxygen_fraction_numeric(x_wall):
    def outer_monoxide(j):
        run = solve_ivp(lambda t, f: -j * (2.0 - f) / ratio, (0.0, 1.0),
                        [x_wall], rtol=1e-10, atol=1e-13)
        return run.y[0, -1]
    j = brentq(outer_monoxide, 0.0, ratio * x_wall)
    run = solve_ivp(lambda t, f: j * (1.0 + f), (0.0, 1.0), [0.0],
                    rtol=1e-10, atol=1e-13)
    return run.y[0, -1]


x_test = 0.1
x_O2_numeric = oxygen_fraction_numeric(x_test)
assert close(x_O2_numeric, oxygen_fraction(x_test), 1e-7)
x_example = P_eq / P_total
shift_test = x_O2_numeric / (0.5 * ratio * x_test) - 1.0
shift_example = oxygen_fraction(x_example) / (0.5 * ratio * x_example) - 1.0
assert 0.0 < shift_example < 1e-3

# Fluxes at the transition: O2 from the discretized profile, SiO from k_SiO
oxygen_profile = solve_layer(D_O2, slip_speed, length, FAST, 0.0, P_t / RT)
flux_O2 = FAST * oxygen_profile[0]
flux_SiO = k_SiO * P_eq / RT
assert close(flux_SiO, 2.0 * flux_O2, 1e-4)

print(f"temperature: {T:.0f} K")
print(f"total pressure: {P_total:.1e} Pa")
print(f"standard pressure: {P_standard:.1e} Pa")
print(f"reaction free energy: {reaction_gibbs / 1e3:.0f} kJ/mol")
print(f"D_O2: {D_O2:.2e} m^2/s")
print(f"D_SiO: {D_SiO:.2e} m^2/s")
print(f"D_SiO/D_O2: {ratio:.3f} (no unit)")
print(f"square root of ratio: {np.sqrt(ratio):.3f} (no unit)")
print(f"normal velocity gradient: {gradient:.0f} 1/s")
print(f"P_eq of SiO: {P_eq:.4f} Pa")
print(f"P_eq from minimization: {P_standard * np.exp(minimum.x):.4f} Pa")
print(f"O2 layer thickness: {delta_O2 * 1e3:.4f} mm")
print(f"SiO layer thickness: {delta_SiO * 1e3:.4f} mm")
print(f"k_O2: {k_O2:.5f} m/s")
print(f"k_SiO: {k_SiO:.5f} m/s")
print(f"P_t, square-root formula: {P_t:.4f} Pa")
print(f"P_t, square-root formula: {P_t / constants.torr:.5f} Torr")
print(f"P_t, discretized transport: {P_t_numeric:.4f} Pa")
print(f"O2 flux at transition: {flux_O2:.4e} mol/(m^2 s)")
print(f"SiO flux at transition: {flux_SiO:.4e} mol/(m^2 s)")
print(f"quadratic speed coefficient: {shear_coefficient:.1e} 1/(m s)")
print(f"P_t, quadratic speed, formula: {P_shear:.4f} Pa")
print(f"P_t, quadratic speed, discretized: {P_shear_numeric:.4f} Pa")
print(f"film thickness: {film_thickness * 1e3:.1f} mm")
print(f"P_t, stagnant film, formula: {P_film:.4f} Pa")
print(f"P_t, stagnant film, discretized: {P_film_numeric:.4f} Pa")
print(f"kinematic viscosity: {viscosity:.2e} m^2/s")
print(f"radial strain rate, viscous flow: {radial_rate:.0f} 1/s")
print(f"wall curvature phi''(0): {flow.sol(0.0)[2]:.5f} (no unit)")
print(f"k_O2, viscous flow: {k_visc_O2:.5f} m/s")
print(f"k_SiO, viscous flow: {k_visc_SiO:.5f} m/s")
print(f"P_t, viscous flow, quadrature: {P_viscous:.4f} Pa")
print(f"P_t, viscous flow, discretized: {P_viscous_numeric:.4f} Pa")
print(f"effective exponent, viscous flow: {viscous_exponent:.4f} (no unit)")
print(f"molar mass O2: {M_O2 * 1e3:.0f} g/mol")
print(f"molar mass SiO: {M_SiO * 1e3:.0f} g/mol")
print(f"O2 uptake probability S: {uptake_probability:.2f} (no unit)")
print(f"SiO exchange probability: {exchange_probability:.2f} (no unit)")
print(f"surface uptake coefficient k_s: {k_s:.4f} m/s")
print(f"surface exchange coefficient k_d: {k_d:.4f} m/s")
print(f"k_O2/k_s: {k_O2 / k_s:.5f} (no unit)")
print(f"k_SiO/k_d: {k_SiO / k_d:.5f} (no unit)")
print(f"P_t, finite exchange, formula: {P_finite:.4f} Pa")
print(f"P_t, finite exchange, discretized: {P_finite_numeric:.4f} Pa")
print(f"P_t, no gas resistance: {P_surface:.3f} Pa")
print(f"SiO wall mole fraction: {x_example:.3e} (no unit)")
print(f"P_t shift, constant-D flux law, example film: {shift_example:.2e} (no unit)")
print(f"SiO wall fraction, strong test: {x_test:.1f} (no unit)")
print(f"P_t shift, constant-D flux law, strong test: {shift_test:.4f} (no unit)")
print("all assertions hold")
```

It prints:

```
temperature: 1400 K
total pressure: 1.0e+05 Pa
standard pressure: 1.0e+05 Pa
reaction free energy: 220 kJ/mol
D_O2: 2.50e-04 m^2/s
D_SiO: 1.60e-04 m^2/s
D_SiO/D_O2: 0.640 (no unit)
square root of ratio: 0.800 (no unit)
normal velocity gradient: 100 1/s
P_eq of SiO: 7.8692 Pa
P_eq from minimization: 7.8692 Pa
O2 layer thickness: 1.9817 mm
SiO layer thickness: 1.5853 mm
k_O2: 0.12616 m/s
k_SiO: 0.10093 m/s
P_t, square-root formula: 3.1477 Pa
P_t, square-root formula: 0.02361 Torr
P_t, discretized transport: 3.1477 Pa
O2 flux at transition: 3.4114e-05 mol/(m^2 s)
SiO flux at transition: 6.8229e-05 mol/(m^2 s)
quadratic speed coefficient: 5.0e+04 1/(m s)
P_t, quadratic speed, formula: 2.9220 Pa
P_t, quadratic speed, discretized: 2.9220 Pa
film thickness: 2.0 mm
P_t, stagnant film, formula: 2.5181 Pa
P_t, stagnant film, discretized: 2.5181 Pa
kinematic viscosity: 2.00e-04 m^2/s
radial strain rate, viscous flow: 50 1/s
wall curvature phi''(0): 1.31194 (no unit)
k_O2, viscous flow: 0.08754 m/s
k_SiO, viscous flow: 0.06631 m/s
P_t, viscous flow, quadrature: 2.9804 Pa
P_t, viscous flow, discretized: 2.9804 Pa
effective exponent, viscous flow: 0.6224 (no unit)
molar mass O2: 32 g/mol
molar mass SiO: 44 g/mol
O2 uptake probability S: 0.01 (no unit)
SiO exchange probability: 0.10 (no unit)
surface uptake coefficient k_s: 2.4061 m/s
surface exchange coefficient k_d: 20.5194 m/s
k_O2/k_s: 0.05243 (no unit)
k_SiO/k_d: 0.00492 (no unit)
P_t, finite exchange, formula: 3.2965 Pa
P_t, finite exchange, discretized: 3.2965 Pa
P_t, no gas resistance: 33.554 Pa
SiO wall mole fraction: 7.869e-05 (no unit)
P_t shift, constant-D flux law, example film: 3.23e-05 (no unit)
SiO wall fraction, strong test: 0.1 (no unit)
P_t shift, constant-D flux law, strong test: 0.0429 (no unit)
all assertions hold
```
